# Circular transfer-length resistance and its logarithmic limit

Before a contact resistivity is extracted from circular test structures, one has to decide which function of the gap to fit. For the four resistances calculated below, a straight line gives $5.6\times10^{-6}\ \Omega\,\mathrm{cm^2}$, while a logarithm with a contact correction gives $1.0\times10^{-6}\ \Omega\,\mathrm{cm^2}$, the value used to generate them. The theorem supplies the function to fit and bounds what the logarithmic form leaves out.

## Setting and assumptions

A metal disc of radius $a$ lies on a conducting layer. A second metal electrode surrounds it, with inner edge at $b=a+s$, where $s$ is the gap. The layer has sheet resistance $R_s$ in the gap and $R_k$ under both metals. Current crosses each metal interface through a specific contact resistivity $\rho_c$, the interface voltage divided by the current per unit area. The transfer length is

$$L=\sqrt{\rho_c/R_k}.$$

The current is steady and circularly symmetric. Each metal is an equipotential, $\rho_c$ is uniform and independent of voltage, the layer is thin compared with $L$, and no current leaks into the substrate. The outer metal extends many transfer lengths beyond $b$ and is treated as unbounded.

Let $J(r)$ be the total current, in amperes, flowing outward through the layer at radius $r$. Under a metal, $V(r)$ is the layer potential minus the potential of that metal. The modified Bessel functions $I_0,K_0$ solve $f''+f'/x=f$. The first is regular at $x=0$ and the second decays at infinity. We write $I_1=I_0'$ and $K_1=-K_0'$.

## Theorem

Under these assumptions the resistance between the metals is

$$R=\frac{R_s}{2\pi}\ln\frac ba+\frac{R_kL}{2\pi}\left[\frac{I_0(a/L)}{a\,I_1(a/L)}+\frac{K_0(b/L)}{b\,K_1(b/L)}\right].\tag{1}$$

Moreover,

$$R=\frac{R_s}{2\pi}\ln\frac ba+\frac{R_k}{2\pi}\left[L\left(\frac1a+\frac1b\right)+\frac{L^2}{2}\left(\frac1{a^2}-\frac1{b^2}\right)+E\right],\tag{2}$$

$$0<E<\frac{L^3}{a^3}+\frac{3L^3}{8b^3}.\tag{3}$$

For $R_k=R_s$ and $a,b\gg L$, the leading terms are the logarithmic gap formula with its contact correction:

$$R\simeq\frac{R_s}{2\pi}\left[\ln\frac ba+L\left(\frac1a+\frac1b\right)\right].\tag{4}$$

## Lemma 1: the three resistances

The disc contact, the gap and the outer contact contribute the three terms of (1).

**Proof.** A ring of layer of width $dr$ has resistance $R\,dr/(2\pi r)$, where $R$ here stands for the local sheet resistance. Under a metal, Ohm's law therefore reads

$$J=-\frac{2\pi r}{R_k}V'.$$

When $V>0$, current leaves the layer for the metal. The ring loses $2\pi r\,dr\,V/\rho_c$, so $J'=-2\pi rV/\rho_c$. Substituting Ohm's law gives

$$\frac{2\pi}{R_k}(rV')'=\frac{2\pi rV}{\rho_c}
\quad\Longrightarrow\quad V''+\frac{V'}r=\frac V{L^2}.$$

Take the disc as the source of current. The layer beneath it is then below the metal potential, and regularity at the centre selects $V=-A I_0(r/L)$ with $A>0$. A $K_0$ part would require a point source of current at $r=0$. Since $I_0'=I_1$,

$$J(a)=\frac{2\pi a}{R_kL}A I_1(a/L).$$

The voltage drop from the metal to the layer at the disc edge is $-V(a)=AI_0(a/L)$. Dividing it by $J(a)$ gives

$$R_{\rm disc}=\frac{R_kL}{2\pi a}\frac{I_0(a/L)}{I_1(a/L)}.$$

In the gap no current leaves the layer, so $J$ is constant. The layer potential $\phi$ obeys $\phi'=-R_sJ/(2\pi r)$, and integration gives

$$\frac{\phi(a)-\phi(b)}J=\frac{R_s}{2\pi}\int_a^b\frac{dr}r=\frac{R_s}{2\pi}\ln\frac ba.$$

Under the outer metal the layer lies above the metal potential. Decay at large $r$ selects $V=BK_0(r/L)$ with $B>0$. Because $K_0'=-K_1$, the current entering this region is $J(b)=2\pi bBK_1(b/L)/(R_kL)$. Hence

$$R_{\rm outer}=\frac{V(b)}{J(b)}=\frac{R_kL}{2\pi b}\frac{K_0(b/L)}{K_1(b/L)}.$$

The layer potential is continuous at $a$ and $b$, and the same current crosses all three regions. Their voltage drops, and therefore their resistances, add. $\square$

## Lemma 2: bounds on the Bessel ratios

Let $y=I_0/I_1$ and $z=K_0/K_1$. For every $x>0$,

$$1+\frac1{2x}<y(x)<1+\frac1{2x}+\frac1{x^2},\tag{5}$$

$$1-\frac1{2x}<z(x)<1-\frac1{2x}+\frac3{8x^2}.\tag{6}$$

**Proof.** Bessel's equation gives $I_1'=I_0''=I_0-I_1/x$. It also gives $K_0''=K_0+K_1/x$, so $K_1'=-K_0-K_1/x$. The quotient rule yields

$$y'=1-y\frac{I_1'}{I_1}=1-y^2+\frac yx,$$

$$z'=-1-z\frac{K_1'}{K_1}=-1+z^2+\frac zx.$$

For the lower bound on $y$, put $u=1+1/(2x)$. Then

$$1-u^2+\frac ux-u'
=-\frac1x-\frac1{4x^2}+\frac1x+\frac1{2x^2}+\frac1{2x^2}
=\frac3{4x^2}>0.$$

Near zero $y\simeq2/x$, which exceeds $u\simeq1/(2x)$. If $y$ first met $u$ at some $x_0$, the difference $y-u$ would arrive from above and could not have a positive slope there. The last inequality makes that slope positive, so they never meet.

For the upper bound, put $U=u+1/x^2$. Adding $\delta=1/x^2$ changes the residual by

$$-2u\delta-\delta^2+\frac\delta x-\delta'
=-\frac2{x^2}+\frac2{x^3}-\frac1{x^4}.$$

The total residual is

$$1-U^2+\frac Ux-U'=-\frac{\frac54x^2-2x+1}{x^4}<0,$$

because the quadratic has discriminant $4-5=-1$. Near zero $U\simeq1/x^2$ exceeds $y\simeq2/x$. At a first meeting $U-y$ would have positive slope although it arrived from above, which is again impossible. This proves (5).

The second ratio is compared from infinity, where $z\to1$. With $w=1-1/(2x)$,

$$-1+w^2+\frac wx-w'
=\left(\frac14-\frac12-\frac12\right)\frac1{x^2}
=-\frac3{4x^2}.$$

For $d=z-w$, subtraction of the equations gives

$$d'=\left(z+w+\frac1x\right)d-\frac3{4x^2}.$$

The bracket is $z+1+1/(2x)>0$. If $d\le0$ at any point, $d$ decreases from there on and stays below a negative constant. This contradicts $d\to0$, so $z>w$.

For $W=w+3/(8x^2)$, the added term $\delta=3/(8x^2)$ changes the residual by

$$2w\delta+\delta^2+\frac\delta x-\delta'
=\frac3{4x^2}+\frac3{4x^3}+\frac9{64x^4}.$$

The total residual is thus $3/(4x^3)+9/(64x^4)>0$. The difference $D=W-z$ obeys

$$D'=\left(W+z+\frac1x\right)D-\frac3{4x^3}-\frac9{64x^4},$$

again with a positive bracket. The same argument gives $D>0$, which proves (6). $\square$

## Proof of the theorem

Lemma 1 gives (1). Set $x=a/L$ in (5) and multiply by $L/a$:

$$\frac La+\frac{L^2}{2a^2}<\frac La\,y(a/L)
<\frac La+\frac{L^2}{2a^2}+\frac{L^3}{a^3}.$$

Set $x=b/L$ in (6) and multiply by $L/b$:

$$\frac Lb-\frac{L^2}{2b^2}<\frac Lb\,z(b/L)
<\frac Lb-\frac{L^2}{2b^2}+\frac{3L^3}{8b^3}.$$

Adding these inequalities and multiplying by $R_k/(2\pi)$ gives (2) and (3). The second-order terms have opposite signs because the disc contact extends from its edge towards smaller circumference, which leaves less area for the current, while the outer contact extends towards larger circumference. $\square$

Since $b>a$ and $E>0$, every term omitted from (4) is positive. Formula (4) therefore underestimates (1) for any radii when $R_k=R_s$.

## Remark 1: where the current enters

Lemma 1 gives the current collected inside radius $r$ as a fraction $rI_1(r/L)/[aI_1(a/L)]$ of the total. For $a>L$, the share entering within one transfer length of the disc edge is

$$1-\frac{(a-L)I_1((a-L)/L)}{a I_1(a/L)}.$$

For large arguments $I_1(x)\simeq e^x/\sqrt{2\pi x}$, so this becomes $1-e^{-1}\sqrt{1-L/a}$. A straight edge gives $1-e^{-1}=63.2\%$. For $a=50L$ the Bessel expression gives $63.6\%$, the small excess being the square-root factor. The contact terms in (4) accordingly scale with the inverse edge length.

## Remark 2: the small disc

For $x\ll1$ the power series are $I_0=1+x^2/4+\ldots$ and $I_1=(x/2)(1+x^2/8+\ldots)$. Hence

$$y\simeq\frac2x\left(1+\frac{x^2}4-\frac{x^2}8\right)=\frac2x+\frac x4,$$

$$R_{\rm disc}\simeq\frac{R_kL}{2\pi a}\left(\frac{2L}a+\frac a{4L}\right)
=\frac{\rho_c}{\pi a^2}+\frac{R_k}{8\pi}.$$

The first term is conduction through the whole disc area. The second is the spreading loss for uniform injection: the layer then carries the fraction $r^2/a^2$, and $\int_0^a R_k(r/a)^4dr/(2\pi r)=R_k/(8\pi)$. A formula based on edge length cannot describe this regime.

The table gives the error of (4) relative to (1) for $R_k=R_s$ and fixed $b=1.2a$.

| $a/L$ | Error of (4), % |
|---:|---:|
| 1 | −33.5 |
| 2 | −12.0 |
| 5 | −2.0 |
| 10 | −0.58 |
| 50 | −0.03 |

At this radius ratio, $a=10L$ keeps the error in total resistance below one per cent. The error relative to the contact part alone is larger.

## Remark 3: a finite outer electrode

If the outer metal and layer end at $c$, no radial current flows there. Take $V=B[K_0(r/L)+\beta I_0(r/L)]$. The condition $V'(c)=0$ gives $\beta=K_1(c/L)/I_1(c/L)$, and $K_0/K_1$ in (1) is replaced by

$$\frac{K_0(b/L)I_1(c/L)+I_0(b/L)K_1(c/L)}
{K_1(b/L)I_1(c/L)-I_1(b/L)K_1(c/L)}.$$

At large arguments $I_\nu\simeq e^x/\sqrt{2\pi x}$ and $K_\nu\simeq\sqrt{\pi/(2x)}\,e^{-x}$. The second term in the numerator, relative to the first, is then $q=e^{-2(c-b)/L}$, and so is that in the denominator. The ratio grows by $(1+q)/(1-q)\simeq1+2q$. An outer metal three transfer lengths wide should raise the outer term by about $2e^{-6}=0.50\%$. The Bessel ratio for the example below gives $0.501\%$.

## Remark 4: reduction to a straight line

Let $R_k=R_s$, $g=s/a$ and $C=\ln(1+g)/g$. Since $\ln(b/a)=gC$ and $1+a/b=(2+g)/(1+g)$, dividing (4) by $C$ gives

$$\frac RC=\frac{R_s}{2\pi a}\left[s+L\frac{2+g}{(1+g)C}\right].$$

For small $g$,

$$\frac{2+g}{1+g}=2\left(1-\frac g2+\frac{g^2}2+\ldots\right),\qquad
\frac1C=1+\frac g2-\frac{g^2}{12}+\ldots$$

In the product the linear terms cancel, and the quadratic coefficient is $\frac12-\frac14-\frac1{12}=\frac16$:

$$\frac RC\simeq\frac{R_s}{2\pi a}\left[s+2L\left(1+\frac{s^2}{6a^2}\right)\right].$$

A plot of $2\pi aR/C$ against $s$ is thus nearly straight for $s\ll a$, with slope $R_s$ and intercept $2R_sL$. As $s$ approaches $a$ the factor multiplying $L$ rises to $(3/2)/\ln2=2.16$. For $L\ll a$ this adds only about $0.16L$ to a bracket of order $a$, so the plot still looks straight, but its fitted slope and intercept drift from $R_s$ and $2R_sL$. Straightness alone does not show that the fit is unbiased.

## Remark 5: what the contact term determines

For unequal sheet resistances, $R_kL=\sqrt{R_k\rho_c}$ and $R_kL^2=\rho_c$. Equation (2) becomes

$$R=\frac{R_s}{2\pi}\ln\frac ba+\frac{\sqrt{R_k\rho_c}}{2\pi}\left(\frac1a+\frac1b\right)
+\frac{\rho_c}{4\pi}\left(\frac1{a^2}-\frac1{b^2}\right)+\frac{R_kE}{2\pi}.$$

At leading order the contacts determine the product $R_k\rho_c$. Setting $R_k=R_s$ in the analysis returns the apparent value $\rho_cR_k/R_s$. The next term depends on $\rho_c$ alone, so it could separate the two quantities in data almost free of noise, but for the example it is $0.00097\ \Omega$ in $3.486\ \Omega$, or $0.03\%$ of the total.

## A germanium layer

Consider a heavily doped n-type germanium layer with rough, round parameters: $R_s=R_k=100\ \Omega$ per square, $\rho_c=10^{-6}\ \Omega\,\mathrm{cm^2}$, $a=50\ \mu\mathrm m$ and $s=10\ \mu\mathrm m$. Since $\rho_c=100\ \Omega\,\mu\mathrm{m^2}$,

$$L=\sqrt{100/100}\ \mu\mathrm m=1\ \mu\mathrm m.$$

The gap contributes $(100/2\pi)\ln1.2=2.9017\ \Omega$. The disc and outer contacts contribute $0.3215$ and $0.2631\ \Omega$. Their sum is $3.4863\ \Omega$, of which the contacts make up $17\%$. Formula (4) gives $3.4853\ \Omega$, and the second-order term accounts for about 93% of the difference. The remainder is $E=4.8\times10^{-6}$, within its bound of $9.7\times10^{-6}$.

As a test without Bessel functions, the layer was divided into radial cells $0.01\ \mu\mathrm m$ wide out to $80\ \mu\mathrm m$, and charge balance was solved in each cell. The total was $3.48636\ \Omega$, against $3.48635\ \Omega$ from (1).

Now hold $a$ and the layer fixed and use gaps of 5, 10, 20 and 40 µm. Equation (1) gives $2.125$, $3.486$, $5.902$ and $9.852\ \Omega$. These data contain no noise, so the differences between fits are errors of the fitting functions.

- The raw line through $2\pi aR$ gives $R_s=68.6\ \Omega$ per square and $L=2.85\ \mu\mathrm m$. Then $\rho_c=R_sL^2=5.58\times10^{-6}\ \Omega\,\mathrm{cm^2}$, 5.6 times the input.
- The $C$-corrected line gives $R_s=100.4\ \Omega$ per square, $L=0.987\ \mu\mathrm m$ and $\rho_c=0.978\times10^{-6}\ \Omega\,\mathrm{cm^2}$.
- Formula (4), fitted linearly in $R_s$ and $R_sL$, gives $100.0\ \Omega$ per square, $1.0005\ \mu\mathrm m$ and $1.001\times10^{-6}\ \Omega\,\mathrm{cm^2}$.

The logarithm is concave in $s$. A line fitted over wide gaps therefore has too small a slope and too large an intercept, and $\rho_c$ contains the square of $L$. In the corrected plot, the factor multiplying $L$ is not constant: at $s=40\ \mu\mathrm m$ it is $(2.8/1.8)/0.7347=2.117$ instead of 2. It grows faster than linearly with the gap, which raises the slope of the fitted line and lowers its intercept.

## Neglected effects and real contacts

**Metal resistance.** Suppose the disc metal has $R_m=0.1\ \Omega$ per square and a tip of radius $r_p=10\ \mu\mathrm m$ both feeds current and senses voltage. The current distribution minimises dissipation, so its readjustment does not affect the resistance at first order in $R_m$. The added resistance is

$$\Delta R=\int_{r_p}^{a}\frac{R_m}{2\pi r}
\left[1-\frac{rI_1(r/L)}{aI_1(a/L)}\right]^2dr=0.025\ \Omega.$$

This is $4.3\%$ of the two contact resistances. Assigned to the contacts at known $R_s$, it would raise the inferred $\rho_c$ by about $1.043^2-1=9\%$. The tip is taken as centred and ideal. Loss in the outer metal is not included, and neither are the tip's own contact resistance and the lead resistance, which add in series whenever one tip both feeds and senses.

**Depletion.** Let the layer be $t=100\ \mathrm{nm}$ thick, with doping $N=2\times10^{19}\ \mathrm{cm^{-3}}$, a barrier of $0.5\ \mathrm{eV}$ and relative permittivity $\varepsilon=16$. With barrier voltage $\Phi$ and elementary charge $e$, the depletion depth is $\sqrt{2\varepsilon\varepsilon_0\Phi/(eN)}=6.65\ \mathrm{nm}$. If the free surface in the gap is not itself depleted and the remaining layer under the metal keeps its resistivity, $R_k=100/(1-0.0665)=107.1\ \Omega$ per square. At fixed $\rho_c$ the contact resistance rises by $3.5\%$, and by Remark 5 the apparent $\rho_c$ is $7\%$ too high.

**Layer thickness.** Near a straight contact edge, the slowest mode is $e^{-\kappa x}\cos\kappa\zeta$, with $x$ measured into the contact and $\zeta$ upward from the insulating bottom. Ohm's law at the top interface requires $\kappa t\tan\kappa t=t^2/L^2$. Expanding the tangent gives $1/\kappa\simeq L[1+t^2/(6L^2)]$, a rise of $0.17\%$. Matching the full set of modes across the edge gives a contact increase of $0.163\%$.

**Linearity.** At $1\ \mathrm{mA}$ the disc edge voltage is $0.32\ \mathrm{mV}$, against a thermal voltage of $25.9\ \mathrm{mV}$ at 300 K. A contact law that bends on the thermal scale or a larger one is nearly linear here.

The chosen thickness, doping and sheet resistance imply a mobility of about $310\ \mathrm{cm^2/Vs}$, a plausible magnitude for heavily doped n-type germanium. Contact resistivities of real germanium contacts vary over decades with doping and interface preparation, so $10^{-6}\ \Omega\,\mathrm{cm^2}$ is a model choice. Scaled transistors call for far lower values. At $10^{-9}\ \Omega\,\mathrm{cm^2}$, with the other parameters fixed, $L$ and the leading contact resistance fall by $\sqrt{1000}=31.6$, to about $32\ \mathrm{nm}$ and $0.018\ \Omega$. The transfer length is then below the layer thickness, so the thin-layer equation fails. The metal loss of roughly $0.025\ \Omega$ is also comparable with the contact term being sought. Such contacts need a model of current flow through the layer depth and separate force and sense connections with the sense point close to the contact edge, or a structure in which the metal loss is included in the fit.

The numerical output below lists the values at higher resolution.

## Computed values

```
Germanium layer: rough, round model inputs
sheet resistance = 100.0 ohm/sq
contact resistivity = 1.00e-06 ohm cm2
disc radius = 50.0 um; gap = 10.0 um
transfer length = 1.0000 um
gap resistance = 2.90174 ohm
disc contact resistance = 0.32154 ohm
outer contact resistance = 0.26307 ohm
total, Bessel formula = 3.48635 ohm
total, finite-volume network = 3.48636 ohm
total, log plus contact correction = 3.48531 ohm
second-order term = 0.000973 ohm
remainder E = 4.769e-06; upper bound = 9.736e-06
disc current within L of edge = 63.59 %
Small-radius test, b=1.2a, equal sheet resistances
a/L   I0/I1(a/L)   K0/K1(b/L)   log-formula error (%)
   1   2.24019      0.73289      -33.548
   2   1.43313      0.83867      -11.963
   5   1.11934      0.92565      -2.048
  10   1.05419      0.96074      -0.584
  50   1.01015      0.99177      -0.030
Extraction from four gaps
gap 5 um: R = 2.12523 ohm; C = 0.95310
gap 10 um: R = 3.48635 ohm; C = 0.91161
gap 20 um: R = 5.90242 ohm; C = 0.84118
gap 40 um: R = 9.85232 ohm; C = 0.73473
raw line: Rs = 68.629 ohm/sq; L = 2.8510 um; rhoc = 5.578e-06 ohm cm2
C-corrected line: Rs = 100.355 ohm/sq; L = 0.9871 um; rhoc = 9.777e-07 ohm cm2
log formula: Rs = 100.021 ohm/sq; L = 1.0005 um; rhoc = 1.001e-06 ohm cm2
Neglected effects for this device
metal sheet = 0.10 ohm/sq; tip radius = 10 um
disc metal spreading = 0.02513 ohm
  relative to both contacts = 4.30 %
layer thickness = 100 nm; doping = 2.0e+19 cm-3
implied mobility = 312.1 cm2/Vs
barrier = 0.50 eV; relative permittivity = 16
depletion depth = 6.65 nm
sheet resistance under metal = 107.12 ohm/sq
contact change from depletion = 3.49 %
contact change from layer thickness = 0.163 %
outer-term change, 3 um width = 0.501 %
disc edge voltage at 1.0 mA = 0.3215 mV
thermal voltage at 300 K = 25.852 mV
```
